# Multiplet Energies of Two Electrons in a Trigonal e Level: a numerical check

The molecular numbers use the small basis STO-3G, STO-6G, so they illustrate the point and are not converged values.

```python
"""Terms of two electrons in a trigonal e level.

Result under test: for real partners x, y of an e level with a threefold axis,
the e^2 terms 3A2, 1E, 1A1 lie at 0, 2K, 4K, where K = (xy|xy) is the exchange
integral, as long as other configurations are not mixed in.
Symbols: (ab|cd) Coulomb integral of densities ab and cd; J_ab = (aa|bb);
K_ab = (ab|ab); a is the a1 orbital; D = E(3E) - E(3A2); g = (ax|xx).
Model: three carbon sp3 hybrids pointing into a vacancy, uniformly screened.
Energies are in eV and lengths in angstrom.
"""
import numpy as np
from pyscf import gto
from scipy import constants as const

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOLTZMANN = const.k / const.e

bond_length = 1.54        # rough carbon-vacancy distance
permittivity = 5.7        # rough value for diamond
weak_permittivity = 3.0   # weaker screening, for sensitivity
triplet_gap = 2.0         # rough vertical 3E - 3A2 energy
orbital_splitting = 0.05  # symmetry-breaking splitting of the e orbitals
temperature = 300.0

# Columns: a1, ex, ey as combinations of the three equivalent hybrids
weights = np.array([[1, 2, 0], [1, -1, 1], [1, -1, -1]], dtype=float)
weights /= np.linalg.norm(weights, axis=0)

angles = 2 * np.pi * np.arange(3) / 3
cos_t, sin_t = -1 / 3, np.sqrt(8) / 3
directions = np.array([[sin_t * np.cos(f), sin_t * np.sin(f), cos_t]
                       for f in angles])
positions = bond_length * directions


def transform(eri, c):
    return np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri, c, c, c, c, optimize=True)


def defect_integrals(basis_name):
    """Bare Coulomb integrals (eV) over the orthonormal orbitals a, x, y."""
    mol = gto.M(atom=[("C", tuple(p)) for p in positions], unit="Angstrom",
                basis=basis_name, verbose=0)
    overlap = mol.intor("int1e_ovlp")
    hybrids = np.zeros((mol.nao_nr(), 3))
    for k in range(3):
        first = 5 * k  # order on each atom: 1s, 2s, 2px, 2py, 2pz
        s = overlap[first, first + 1]
        # the 2s part is made orthogonal to the 1s core of its own atom
        hybrids[first, k] = -0.5 * s / np.sqrt(1 - s**2)
        hybrids[first + 1, k] = 0.5 / np.sqrt(1 - s**2)
        hybrids[first + 2:first + 5, k] = -np.sqrt(0.75) * directions[k]
    orbitals = hybrids @ weights
    orbitals /= np.sqrt(np.diag(orbitals.T @ overlap @ orbitals))
    assert np.allclose(orbitals.T @ overlap @ orbitals, np.eye(3), atol=1e-8)
    return HARTREE * transform(mol.intor("int2e"), orbitals)


# Fock space of three orbitals with spin, built from anticommuting matrices
lower, parity, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
annihilate = []
for mode in range(6):
    matrix = np.eye(1)
    for site in range(6):
        factor = parity if site < mode else lower if site == mode else one
        matrix = np.kron(matrix, factor)
    annihilate.append(matrix)
excite = [[sum(annihilate[2*p+s].T @ annihilate[2*q+s] for s in (0, 1))
           for q in range(3)] for p in range(3)]
occupation = np.array([np.diag(excite[p][p]) for p in range(3)])
electrons = occupation.sum(axis=0)
raise_spin = sum(annihilate[2*p].T @ annihilate[2*p+1] for p in range(3))
spin_z = 0.5 * sum(annihilate[2*p].T @ annihilate[2*p]
                   - annihilate[2*p+1].T @ annihilate[2*p+1] for p in range(3))
spin_squared = raise_spin.T @ raise_spin + spin_z @ spin_z + spin_z


def hamiltonian(levels, eri):
    h = sum(levels[p] * excite[p][p] for p in range(3))
    for p, q, r, s in np.ndindex(3, 3, 3, 3):
        pair = excite[p][q] @ excite[r][s]
        if q == r:
            pair = pair - excite[p][s]
        h = h + 0.5 * eri[p, q, r, s] * pair
    return h


def spectrum(h, keep):
    """Sorted singlet and triplet energies within the chosen determinants."""
    index = np.flatnonzero(keep)
    block = np.ix_(index, index)
    s2 = spin_squared[block]
    values, vectors = np.linalg.eigh(h[block] + 1000 * s2)
    spin = np.rint(np.einsum("im,ij,jm->m", vectors, s2, vectors))
    energies = values - 1000 * spin
    return np.sort(energies[spin == 0]), np.sort(energies[spin == 2])


ground_configuration = (electrons == 4) & (occupation[0] == 2)
excited_configuration = (electrons == 4) & (occupation[0] == 1)


def analyse(eri):
    """Compare term formulas with diagonalization; return the energies."""
    K, Kax, g = eri[1, 2, 1, 2], eri[0, 1, 0, 1], eri[0, 1, 1, 1]
    Jxy, Jaa, Jax = eri[1, 1, 2, 2], eri[0, 0, 0, 0], eri[0, 0, 1, 1]
    # bare e^2, without the closed shell
    h0 = hamiltonian([0, 0, 0], eri)
    singlets, triplets = spectrum(h0, (electrons == 2) & (occupation[0] == 0))
    assert len(triplets) == 3 and np.allclose(triplets, Jxy - K, atol=1e-7)
    assert np.allclose(singlets - triplets[0], [2*K, 2*K, 4*K], atol=1e-7)
    # choose the e level so that the triplet excitation has the given size
    base = spectrum(h0, ground_configuration)[1][0]
    raw_gap = spectrum(h0, excited_configuration)[1][0] - base
    e_level = triplet_gap - raw_gap
    h = hamiltonian([0, e_level, e_level], eri)
    singlets, triplets = spectrum(h, ground_configuration)
    ground = triplets[0]
    unmixed = singlets - ground
    assert np.allclose(unmixed, [2*K, 2*K, 4*K], atol=1e-7)
    # all configurations of four electrons in a, x, y
    singlets, triplets = spectrum(h, electrons == 4)
    assert np.allclose(triplets - ground, [0]*3 + [triplet_gap]*6, atol=1e-7)
    e_upper = triplet_gap + 2*Kax
    a_upper = 2*triplet_gap + Jaa - 2*Jax + 2*Kax + Jxy - K
    e_values, e_vectors = np.linalg.eigh([[2*K, 2*g], [2*g, e_upper]])
    a_values, a_vectors = np.linalg.eigh(
        [[4*K, np.sqrt(2)*Kax], [np.sqrt(2)*Kax, a_upper]])
    predicted = np.sort(np.concatenate([e_values, e_values, a_values]))
    assert np.allclose(singlets - ground, predicted, atol=1e-7)
    # splitting of the e orbitals by lost symmetry
    d = orbital_splitting
    distorted = h + 0.5 * d * (excite[1][1] - excite[2][2])
    singlets, triplets = spectrum(distorted, ground_configuration)
    root = np.sqrt(K**2 + d**2)
    split = singlets - triplets[0]
    assert np.allclose(split, np.sort([2*K, 3*K-root, 3*K+root]), atol=1e-7)
    return dict(K=K, Kax=Kax, g=abs(g), unmixed=unmixed, e_upper=e_upper,
                a_upper=a_upper, e=e_values[0], a=a_values[0], split=split,
                e_weight=e_vectors[1, 0]**2, a_weight=a_vectors[1, 0]**2)


bare = defect_integrals("sto-6g")
bare_small = defect_integrals("sto-3g")
K_bare, K_small = bare[1, 2, 1, 2], bare_small[1, 2, 1, 2]
assert abs(K_small / K_bare - 1) < 0.03  # error of the short Gaussian fit

# Identity between the integrals, and the vanishing mixed integral
Jxx, Jxy = bare[1, 1, 1, 1], bare[1, 1, 2, 2]
assert K_bare > 0 and abs(Jxx - Jxy - 2*K_bare) < 1e-6
assert abs(bare[1, 1, 1, 2]) < 1e-6
# The closed shell acts equally on both partners
assert abs(bare[0, 0, 1, 1] - bare[0, 0, 2, 2]) < 1e-6
assert abs(bare[0, 1, 0, 1] - bare[0, 2, 0, 2]) < 1e-6

# Symmetry of each term from the permutation of the hybrids
e_eri = bare[1:, 1:, 1:, 1:]
repulsion = e_eri.transpose(0, 2, 1, 3).reshape(4, 4)
pair_vectors = np.linalg.eigh(repulsion)[1]
rotation = np.roll(np.eye(3), 1, axis=0)
mirror = np.eye(3)[[0, 2, 1]]
characters = []
for operation in (rotation, mirror):
    small = (weights.T @ operation @ weights)[1:, 1:]
    diagonal = np.diag(pair_vectors.T @ np.kron(small, small) @ pair_vectors)
    characters.append([diagonal[0], diagonal[1] + diagonal[2], diagonal[3]])
assert np.allclose(characters, [[1, -1, 1], [-1, 0, 1]], atol=1e-6)
exchange_parity = pair_vectors[:, 0].reshape(2, 2)
assert np.allclose(exchange_parity, -exchange_parity.T, atol=1e-6)

# Exchange integral of the complex partners
plus, minus = np.array([1, 1j]) / np.sqrt(2), np.array([1, -1j]) / np.sqrt(2)
K_complex = np.einsum("ijkl,i,j,k,l->", e_eri, plus.conj(), minus,
                      minus.conj(), plus).real
assert abs(K_complex - 2*K_bare) < 1e-6

# Local picture: on-site and intersite repulsion of orthogonalized hybrids
local = transform(bare, weights.T)
U, V = local[0, 0, 0, 0], local[0, 0, 1, 1]
K_local = (U - V) / 6
assert abs(K_local / K_bare - 1) < 0.2  # overlap densities are neglected

# Counterexample: e pair of four s orbitals on a square
side = 1.5
square = gto.M(atom=[("H", (0, 0, 0)), ("H", (side, 0, 0)),
                     ("H", (side, side, 0)), ("H", (0, side, 0))],
               basis="sto-3g", unit="Angstrom", verbose=0)
pair = np.array([[1, 0], [0, 1], [-1, 0], [0, -1]], dtype=float)
pair /= np.sqrt(np.diag(pair.T @ square.intor("int1e_ovlp") @ pair))
square_eri = HARTREE * transform(square.intor("int2e"), pair)
square_difference = square_eri[0, 0, 0, 0] - square_eri[0, 0, 1, 1]
square_twice_K = 2 * square_eri[0, 1, 0, 1]
assert abs(square_difference - square_twice_K) > 0.5

main = analyse(bare / permittivity)
weak = analyse(bare / weak_permittivity)
for case in (main, weak):
    assert case["e"] < 2*case["K"] and case["a"] < 4*case["K"]
thermal = BOLTZMANN * temperature
# two states in 1E, three in 3A2
ratio_unmixed = 2/3 * np.exp(-2*main["K"] / thermal)
ratio_mixed = 2/3 * np.exp(-main["e"] / thermal)

separation = np.linalg.norm(positions[0] - positions[1])
print(f"carbon-vacancy distance: {bond_length:.2f} angstrom")
print(f"carbon-carbon distance: {separation:.3f} angstrom")
print(f"relative permittivity: {permittivity:.1f}")
print(f"chosen 3E - 3A2 energy D: {triplet_gap:.2f} eV")
print("Bare integrals, six Gaussians per Slater orbital")
print(f"  J_xx: {Jxx:.4f} eV")
print(f"  J_xy: {Jxy:.4f} eV")
print(f"  J_xx - J_xy: {Jxx - Jxy:.4f} eV")
print(f"  K: {K_bare:.4f} eV")
print(f"  K with three Gaussians: {K_small:.4f} eV")
print(f"  shift of K, three to six: {K_bare - K_small:.4f} eV")
print(f"  exchange integral of complex pair: {K_complex:.4f} eV")
print(f"  on-site U: {U:.4f} eV")
print(f"  intersite V: {V:.4f} eV")
print(f"  estimate (U-V)/6: {K_local:.4f} eV")
print(f"Square of s orbitals, side {side:.1f} angstrom")
print(f"  J_xx - J_xy: {square_difference:.4f} eV")
print(f"  2K: {square_twice_K:.4f} eV")
for name, eps, case in (("Main model", permittivity, main),
                        ("Weaker screening", weak_permittivity, weak)):
    print(f"{name}, permittivity {eps:.1f}; energies from 3A2")
    print(f"  K: {case['K']:.4f} eV")
    print(f"  unmixed 1E: {case['unmixed'][0]:.4f} eV")
    print(f"  unmixed 1A1: {case['unmixed'][2]:.4f} eV")
    print(f"  K_ax: {case['Kax']:.4f} eV; |g|: {case['g']:.4f} eV")
    print(f"  upper 1E before mixing: {case['e_upper']:.4f} eV")
    print(f"  upper 1A1 before mixing: {case['a_upper']:.4f} eV")
    print(f"  mixed 1E: {case['e']:.4f} eV")
    print(f"  mixed 1A1: {case['a']:.4f} eV")
    print(f"  lowering of 1E: {2*case['K'] - case['e']:.4f} eV")
    print(f"  lowering of 1A1: {4*case['K'] - case['a']:.4f} eV")
    print(f"  mixed 1A1 - 1E gap: {case['a'] - case['e']:.4f} eV")
    print(f"  admixed weight in 1E: {100*case['e_weight']:.2f} %")
    print(f"  admixed weight in 1A1: {100*case['a_weight']:.2f} %")
print(f"main spacing 2K: {2*main['K']/HARTREE:.6f} hartree")
print(f"e-orbital splitting: {orbital_splitting:.3f} eV")
print("  unmixed singlets then: "
      + ", ".join(f"{v:.4f}" for v in main["split"]) + " eV")
print(f"thermal energy at {temperature:.0f} K: {thermal:.5f} eV")
print(f"  1E/3A2 population, unmixed: {ratio_unmixed:.2e}")
print(f"  1E/3A2 population, mixed: {ratio_mixed:.2e}")
print("tests ok")
```

Running it gives:

```
carbon-vacancy distance: 1.54 angstrom
carbon-carbon distance: 2.515 angstrom
relative permittivity: 5.7
chosen 3E - 3A2 energy D: 2.00 eV
Bare integrals, six Gaussians per Slater orbital
  J_xx: 14.2192 eV
  J_xy: 9.6970 eV
  J_xx - J_xy: 4.5223 eV
  K: 2.2611 eV
  K with three Gaussians: 2.2541 eV
  shift of K, three to six: 0.0071 eV
  exchange integral of complex pair: 4.5223 eV
  on-site U: 20.5025 eV
  intersite V: 7.6116 eV
  estimate (U-V)/6: 2.1485 eV
Square of s orbitals, side 1.5 angstrom
  J_xx - J_xy: 5.2895 eV
  2K: 0.1985 eV
Main model, permittivity 5.7; energies from 3A2
  K: 0.3967 eV
  unmixed 1E: 0.7934 eV
  unmixed 1A1: 1.5868 eV
  K_ax: 0.7401 eV; |g|: 0.5358 eV
  upper 1E before mixing: 3.4803 eV
  upper 1A1 before mixing: 4.7203 eV
  mixed 1E: 0.4184 eV
  mixed 1A1: 1.2693 eV
  lowering of 1E: 0.3750 eV
  lowering of 1A1: 0.3175 eV
  mixed 1A1 - 1E gap: 0.8509 eV
  admixed weight in 1E: 10.91 %
  admixed weight in 1A1: 8.42 %
Weaker screening, permittivity 3.0; energies from 3A2
  K: 0.7537 eV
  unmixed 1E: 1.5074 eV
  unmixed 1A1: 3.0149 eV
  K_ax: 1.4063 eV; |g|: 1.0180 eV
  upper 1E before mixing: 4.8125 eV
  upper 1A1 before mixing: 5.3686 eV
  mixed 1E: 0.5378 eV
  mixed 1A1: 1.8809 eV
  lowering of 1E: 0.9696 eV
  lowering of 1A1: 1.1340 eV
  mixed 1A1 - 1E gap: 1.3431 eV
  admixed weight in 1E: 18.49 %
  admixed weight in 1A1: 24.54 %
main spacing 2K: 0.029156 hartree
e-orbital splitting: 0.050 eV
  unmixed singlets then: 0.7902, 0.7934, 1.5899 eV
thermal energy at 300 K: 0.02585 eV
  1E/3A2 population, unmixed: 3.13e-14
  1E/3A2 population, mixed: 6.24e-08
tests ok
```
